\section*{The elastic dipole of a point defect: far field and strain energy}

\section*{The problem}

A point defect pushes or pulls on the crystal around it. Far away, the details of these forces matter less than their lowest moments. This problem finds the moment that governs the distant displacement, the energy of the defect in a strain field, the stress and release energy of a periodic supercell, and the interaction of two distant defects.

The host is an infinite, stress-free Bravais crystal with undeformed sites $\mathbf R$ and displacements $\mathbf u(\mathbf R)$. It is harmonic, with energy $\tfrac12 uKu$, where $K$ is the symmetric force-constant matrix and the sums over sites and components are implied. The defect adds an energy $W(u)$ that depends on the displacements of nearby atoms alone. If the defect contains extra atoms, $W$ is already minimized over their positions. We assume a stable minimum, and that $W$ is unchanged by a uniform translation and by an infinitesimal rotation $u_i=\omega_{ij}R_j$, $\omega_{ij}=-\omega_{ji}$, added to the displacements. Repeated Cartesian indices are summed. Strain is $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$, and tensile stress is positive.

\section*{(a) Forces and their first moment}

\textbf{Question.} Which forces, applied to the perfect host, reproduce the displacements around the defect? Define their first moment and find its symmetry and its dependence on the origin. When may the forces be taken at the unrelaxed sites?

\textbf{Solution.} At the minimum of $\tfrac12uKu+W(u)$,
\begin{equation}
Ku=F,\qquad F_i(\mathbf R)=-\frac{\partial W}{\partial u_i(\mathbf R)}\bigg|_{\rm relaxed}.
\end{equation}
The perfect host loaded with $F$ obeys the same equation, so $F$ is the required set of defect forces. It is not the total force on the atoms, $F-Ku$, which vanishes. The elastic dipole tensor is
\begin{equation}
P_{ij}=\sum_{\mathbf R}F_i(\mathbf R)R_j ,
\end{equation}
an energy. Outward forces give positive diagonal elements.

Translation invariance of $W$ gives $\sum_{\mathbf R} F_i=0$. Moving the origin by $\mathbf c$ changes $P_{ij}$ by $-c_j\sum_{\mathbf R} F_i=0$. Rotation invariance gives $\omega_{ij}\sum_{\mathbf R} F_iR_j=\omega_{ij}P_{ij}=0$ for every antisymmetric $\omega$, so $P_{ij}=P_{ji}$.

Expanding the force about the unrelaxed sites,
\begin{equation}
F=-W'(0)-W''(0)\,u+\dots
\end{equation}
If the defect leaves the force constants unchanged at every displacement reached, so that $W''(u)=0$ throughout and not only at $u=0$, then $W$ is linear in $u$ and the first term is the whole force. Otherwise the relaxed forces are needed.

\section*{(b) The elastic Green function}

\textbf{Question.} Find the displacement produced by a unit point force in an infinite elastic continuum, in closed form for an isotropic one.

\textbf{Solution.} With stress $C_{ijkl}\partial_lu_k$ and body-force density $f_i$, equilibrium reads $C_{ijkl}\partial_j\partial_lu_k+f_i=0$. Let $G_{km}$ be displacement $k$ due to a unit force along $m$ at the origin:
\begin{equation}
C_{ijkl}\partial_j\partial_lG_{km}(\mathbf r)+\delta_{im}\delta(\mathbf r)=0 .
\end{equation}
Writing $G(\mathbf r)=\int\frac{d^3q}{(2\pi)^3}e^{i\mathbf q\cdot\mathbf r}G(\mathbf q)$ turns $\partial_j\partial_l$ into $-q_jq_l$, so $C_{ijkl}q_jq_l\,G_{km}(\mathbf q)=\delta_{im}$.

For $C_{ijkl}=\lambda\delta_{ij}\delta_{kl}+\mu(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})$ the matrix to invert is
\begin{equation}
C_{ijkl}q_jq_l=\mu q^2\delta_{ik}+(\lambda+\mu)q_iq_k .
\end{equation}
It equals $\mu q^2$ on vectors perpendicular to $\mathbf q$ and $(\lambda+2\mu)q^2$ along $\mathbf q$. Inverting each part,
\begin{align}
G_{ij}(\mathbf q)&=\frac{1}{\mu q^2}\Big(\delta_{ij}-\frac{q_iq_j}{q^2}\Big)+\frac{1}{(\lambda+2\mu)q^2}\frac{q_iq_j}{q^2}\nonumber\\
&=\frac1\mu\Big[\frac{\delta_{ij}}{q^2}-\frac{1}{2(1-\nu)}\frac{q_iq_j}{q^4}\Big].
\end{align}
The last step uses $\lambda=2\mu\nu/(1-2\nu)$, which gives $1-\mu/(\lambda+2\mu)=(\lambda+\mu)/(\lambda+2\mu)=1/[2(1-\nu)]$.

Since $-\nabla^2(1/4\pi r)=\delta(\mathbf r)$, the transform of $1/q^2$ is $1/4\pi r$. That of $1/q^4$ is a function $\phi$ with $-\nabla^2\phi=1/4\pi r$. Because $\nabla^2r=2/r$, we may take $\phi=-r/8\pi$; an added constant would not survive the two derivatives that follow. With $\mathbf n=\mathbf r/r$,
\begin{equation}
\frac{q_iq_j}{q^4}\;\to\;-\partial_i\partial_j\phi=\frac{\partial_i\partial_jr}{8\pi}=\frac{\delta_{ij}-n_in_j}{8\pi r}.
\end{equation}
Putting both transforms over a common denominator,
\begin{align}
G_{ij}&=\frac{1}{16\pi\mu(1-\nu)r}\big[4(1-\nu)\delta_{ij}-\delta_{ij}+n_in_j\big]\nonumber\\
&=\frac Ar\big[(3-4\nu)\delta_{ij}+n_in_j\big],\qquad A=\frac{1}{16\pi\mu(1-\nu)} .
\end{align}

\section*{(c) The far displacement field}

\textbf{Question.} Find the leading displacement far from the defect, and the order of the first correction when the defect has inversion symmetry.

\textbf{Solution.} Far from the forces the lattice response approaches that of the continuum, so $u_i(\mathbf r)\simeq\sum_{\mathbf R}G_{ij}(\mathbf r-\mathbf R)F_j(\mathbf R)$. Expanding in $\mathbf R$,
\begin{equation}
u_i(\mathbf r)=G_{ij}\sum_{\mathbf R}F_j-\partial_kG_{ij}\sum_{\mathbf R}F_jR_k+\dots
\end{equation}
The first sum vanishes and the second is $P_{jk}$. Hence
\begin{equation}
u_i(\mathbf r)\simeq-P_{jk}\,\partial_kG_{ij}(\mathbf r),
\end{equation}
which holds for an anisotropic host too, with its own $G$.

In the isotropic case, $\partial_k(1/r)=-n_k/r^2$ and $\partial_kn_i=(\delta_{ik}-n_in_k)/r$ give
\begin{equation}
\partial_kG_{ij}=\frac{A}{r^2}\big[-(3-4\nu)\delta_{ij}n_k+\delta_{ik}n_j+\delta_{jk}n_i-3n_in_jn_k\big].
\end{equation}
Contracting with $-P_{jk}$, the first two terms combine to $(3-4\nu-1)P_{ij}n_j$, so that
\begin{equation}
u_i=\frac{A}{r^2}\big[2(1-2\nu)P_{ij}n_j-n_i\,\mathrm{tr}P+3n_i\,(n_kP_{kl}n_l)\big].
\label{eq:far}
\end{equation}
For $P_{ij}=p\,\delta_{ij}$ the last two terms cancel. The field is then radial, $u=p/[4\pi(\lambda+2\mu)r^2]$, outward for $p>0$.

The next moment, $\sum F_jR_kR_l$, gives a field of order $r^{-3}$. With inversion symmetry the forces are odd in $\mathbf R$ and this moment vanishes, leaving $r^{-4}$. The discreteness of the host enters at the same order: its force constants are even in $\mathbf q$, so the lattice Green function differs from $G(\mathbf q)$ by terms of order $q^0$, hence $r^{-3}$ in space and $r^{-4}$ after the gradient. The relative correction to the dipole field is then of order $r^{-2}$.

\section*{(d) Energy in an external field}

\textbf{Question.} Weak external forces $f$ act on distant atoms. Find the interaction energy of the defect with their field, to first order in $f$.

\textbf{Solution.} Including the potential energy of the loads,
\begin{equation}
E(f)=\min_u\big[\tfrac12uKu+W(u)-f\cdot u\big].
\end{equation}
At the minimum the change of $u$ does not contribute to the first derivative, so $\partial E/\partial f=-u$. Therefore $E(f)=E(0)-f\cdot u^{\rm def}+O(f^2)$, where $u^{\rm def}=K^{-1}F$ is the field of the defect without loads. The host alone has $E_{\rm host}(f)=-\tfrac12fK^{-1}f$, which has no first-order part. Since $K^{-1}$ is symmetric,
\begin{equation}
E_{\rm int}=-f\cdot K^{-1}F=-(K^{-1}f)\cdot F=-\sum_{\mathbf R}F_i(\mathbf R)\,u_i^{\rm ext}(\mathbf R),
\label{eq:recip}
\end{equation}
where $u^{\rm ext}=K^{-1}f$ is the field of the loads in the perfect host. If it varies slowly across the defect, $u_i^{\rm ext}(\mathbf R)\simeq u_i^{\rm ext}(0)+R_j\partial_ju_i^{\rm ext}$. The constant drops out because $\sum F_i=0$. The symmetric $P$ selects the symmetric part of the gradient:
\begin{equation}
E_{\rm int}=-P_{ij}\,\varepsilon^{\rm ext}_{ij}.
\end{equation}
A defect that pushes outward lowers its energy in a stretched region. The formula fails when the strain changes appreciably over the size of the defect, or is large enough to change $P$ appreciably.

\section*{(e) A periodic supercell}

\textbf{Question.} A cell of volume $V$ with one defect is given a homogeneous strain $\varepsilon$. Find its energy, its stress at the host lattice parameters, and the energy gained when the cell is released.

\textbf{Solution.} The displacements are $\varepsilon_{ij}R_j+u_i(\mathbf R)$ with $u$ periodic. Every site of a Bravais crystal is an inversion centre, so homogeneous strain alone exerts no force on any host atom and the host energy has no cross term between $\varepsilon$ and $u$:
\begin{equation}
E(\varepsilon)=\min_u\big[\tfrac V2C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}+\tfrac12uKu+W(\varepsilon R+u)\big].
\end{equation}
Again the change of $u$ does not contribute to the first derivative. The explicit dependence of $W$ on strain gives $\sum(\partial W/\partial u_i)R_j=-P_{ij}$, so
\begin{equation}
\frac{\partial E}{\partial\varepsilon_{ij}}=VC_{ijkl}\varepsilon_{kl}-P_{ij}(\varepsilon),\qquad
\sigma_{ij}\big|_{\varepsilon=0}=-\frac{P_{ij}}{V}.
\end{equation}
The stress of the fixed cell thus yields $P$ without a sum over forces. Keeping $P$ to first order in strain, $P_{ij}(\varepsilon)\simeq P_{ij}+\alpha_{ijkl}\varepsilon_{kl}$, where $\alpha$ is the diaelastic polarizability, and integrating gives, to second order in $\varepsilon$,
\begin{equation}
E(\varepsilon)=E(0)+\tfrac V2C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}-P_{ij}\varepsilon_{ij}-\tfrac12\alpha_{ijkl}\varepsilon_{ij}\varepsilon_{kl}.
\label{eq:cell}
\end{equation}
The first-order term is that of part (d), though here the strain is prescribed and $E$ contains no load energy.

For a large cell $\alpha$ is small beside $VC$. Setting the derivative to zero gives $VC_{ijkl}\varepsilon_{kl}=P_{ij}$. The elastic term is then $\tfrac12P_{ij}\varepsilon_{ij}$, and
\begin{equation}
\varepsilon=\frac{C^{-1}P}{V},\qquad \Delta E=\tfrac12P_{ij}\varepsilon_{ij}-P_{ij}\varepsilon_{ij}=-\frac{1}{2V}P_{ij}C^{-1}_{ijkl}P_{kl}.
\end{equation}
Releasing the cell removes the mean stress. It does not remove the interaction between periodic images.

\section*{(f) Two defects}

\textbf{Question.} Find the leading interaction of two distant defects. Specialize it to two identical defects with $P=\mathrm{diag}(P_{xx},P_{xx},P_{zz})$, separated by $r$ along $z$ in an isotropic host.

\textbf{Solution.} Near defect 2, the field of defect 1 changes the displacements slightly. To first order in this change, $W^{(2)}$ acts as a constant minus $F^{(2)}\cdot u$, which is a fixed load. Part (d) applies with $f=F^{(2)}$. With the field from part (c) and $\mathbf r$ pointing from defect 2 to defect 1,
\begin{equation}
E_{12}=-P^{(1)}_{ij}\varepsilon^{(2)}_{ij}(\mathbf r)=P^{(1)}_{ij}P^{(2)}_{kl}\,\partial_j\partial_lG_{ik}(\mathbf r)\propto r^{-3}.
\end{equation}
The change of each dipole in the other's strain enters at second order in strain, as $r^{-6}$.

On the $z$ axis, Eq.~(\ref{eq:far}) gives $u_z=(A/z^2)[2(1-2\nu)P_{zz}-\mathrm{tr}P+3P_{zz}]$. Differentiating,
\begin{equation}
\varepsilon_{zz}=-\frac{2A}{r^3}\big[2(1-2\nu)P_{zz}-\mathrm{tr}P+3P_{zz}\big].
\end{equation}
A small step $x$ off the axis gives $n_x=x/r$ and leaves $r$ and $n_z$ unchanged to first order. Then $u_x$ is proportional to $x$, and
\begin{equation}
\varepsilon_{xx}=\varepsilon_{yy}=\frac{A}{r^3}\big[2(1-2\nu)P_{xx}-\mathrm{tr}P+3P_{zz}\big].
\end{equation}
The shear strains vanish on the axis by symmetry, so $E_{12}=-(2P_{xx}\varepsilon_{xx}+P_{zz}\varepsilon_{zz})$. For isotropic dipoles, $P_{xx}=P_{zz}=p$, both brackets equal $2(1-2\nu)p$. Then $2\varepsilon_{xx}+\varepsilon_{zz}=0$ and the $r^{-3}$ term vanishes. Two dilatation centres in an isotropic host interact only through terms of higher order in $1/r$.

\section*{(g) A worked lattice}

\textbf{Question.} A simple cubic model crystal with $a=3.0$ \AA\ has equal first- and second-neighbour springs, $\kappa=1.5$ eV/\AA$^2$. At the defect, each of the six nearest-neighbour bonds of one atom gains the energy $\tfrac12\kappa'e^2-g_se$. Here $e$ is the extension along the undeformed bond, $\kappa'=1.5$ eV/\AA$^2$, $g_x=g_y=0.3$ eV/\AA\ and $g_z=0.6$ eV/\AA. Evaluate the results above.

\textbf{Solution.} \emph{Elastic constants.} A bond of length $L$ and direction $\mathbf m$ stretches by $Lm_i\varepsilon_{ij}m_j$. Hence $C_{ijkl}=(\kappa/a^3)\sum L^2m_im_jm_km_l$, summed over the three first-neighbour and six second-neighbour bonds per atom. For $C_{xxxx}$, one first-neighbour bond gives $a^2$ and four second-neighbour bonds give $2a^2\cdot\tfrac14$ each, in all $3a^2$. For $C_{xxyy}$ and $C_{xyxy}$, two second-neighbour bonds give $a^2$. Thus $C_{11}=3\kappa/a$ and $C_{12}=C_{44}=\kappa/a$. This is an isotropic medium with $\lambda=\mu=\kappa/a=0.5$ eV/\AA$^3$ (80 GPa) and $\nu=\lambda/[2(\lambda+\mu)]=1/4$.

\emph{Dipole.} The two neighbours on axis $s$ feel outward forces $g_s-\kappa'e_s$, so
\begin{equation}
P_{ss}=2a(g_s-\kappa'e_s).
\end{equation}
Unrelaxed forces ($e_s=0$) give $P_{zz}=2(3.0)(0.6)=3.600$ eV. In a relaxed 216-atom cell with $V=5832$ \AA$^3$, the computed values are $P_{xx}=1.628$ eV and $P_{zz}=3.095$ eV. The unrelaxed $P_{zz}$ is 16\% larger than the relaxed one, because the stretched stiff bonds pull back. The slope of the cell energy with strain also gives 3.095 eV. For the isolated defect, lattice sums extrapolated to infinite cell size give $P_{xx}=1.628$ eV and $P_{zz}=3.089$ eV. The cell value of $P_{zz}$ is 0.2\% higher: the fields of the images alter $e_s$, and with it $P$.

\emph{Strained cell.} For $\varepsilon_{zz}=0.01$, $-P_{zz}\varepsilon_{zz}=-30.95$ meV. The computed change, after subtraction of the host's elastic energy, is $-29.82$ meV. The curvature of the energy gives $\alpha_{zzzz}=-22.6$ eV, and $-\tfrac12\alpha_{zzzz}\varepsilon_{zz}^2=+1.13$ meV accounts for the difference. The sign is negative because $\kappa'>0$ adds a positive quadratic energy, which can only raise the curvature of the minimized energy.

\emph{Fixed and released cell.} The fixed-cell stress is $\sigma_{zz}=-3.095/5832=-5.31\times10^{-4}$ eV/\AA$^3$, or $-0.085$ GPa. With Young's modulus $Y=2\mu(1+\nu)=1.25$ eV/\AA$^3$, the release strains are
\begin{align}
\varepsilon_{zz}&=\frac{P_{zz}-2\nu P_{xx}}{YV}=\frac{3.095-0.814}{7290}=3.13\times10^{-4},\\
\varepsilon_{xx}&=\frac{P_{xx}-\nu(P_{xx}+P_{zz})}{YV}=\frac{1.628-1.181}{7290}=6.13\times10^{-5}.
\end{align}
The energy is $\Delta E=-\tfrac12(2P_{xx}\varepsilon_{xx}+P_{zz}\varepsilon_{zz})=-0.584$ meV. Direct minimization over atoms and cell gives $-0.583$ meV. In this model Eq.~(\ref{eq:cell}) is exactly quadratic, so the difference is the neglected $\alpha$.

\emph{Far field.} Here $A=1/[16\pi(0.5)(0.75)]=0.05305$ \AA$^3$/eV and $2(1-2\nu)=1$. Take $r=54$ \AA\ along $\mathbf n=(2,1,2)/3$. For the isolated defect $\mathrm{tr}P=6.344$ eV and $n_kP_{kl}n_l=2.277$ eV, so the bracket in Eq.~(\ref{eq:far}) is $P\mathbf n+0.487\,\mathbf n=(1.410,\,0.705,\,2.384)$ eV, of length 2.858 eV. Then
\begin{equation}
|\mathbf u|=\frac{0.05305\times2.858}{54^2}=5.20\times10^{-5}\ \text{\AA}.
\end{equation}
The lattice gives $5.1\times10^{-5}$ \AA. Relative to the lattice displacement, the vector error of the dipole formula first comes out as 14\%, 3.0\% and 1.5\% at 18, 36 and 54 \AA, but the last value is not converged in cell size. The lattice values are extrapolated from periodic cells of 60 and 120 sites per edge, which removes only the image term proportional to $1/V$. The remaining image terms grow as $r^5$ relative to the dipole field and reach 0.3\% of the displacement at 54 \AA. Removing them with cells of 60, 90, 120 and 180 sites per edge gives errors of 14\%, 3.0\% and 1.3\%. The successive ratios, 4.7 and 2.3, approach the 4 and 2.25 of an $r^{-2}$ law. Even at six lattice constants the dipole term alone is a rough estimate. With the unrelaxed $P$ the error at 54 \AA\ is 18\%, and distance does not cure it.

\emph{Two defects.} At $r=54$ \AA\ along $z$, $r^3=1.575\times10^5$ \AA$^3$ and
\begin{align}
\varepsilon_{zz}&=-\frac{2(0.05305)(3.089-6.344+9.266)}{1.575\times10^5}=-4.05\times10^{-6},\\
\varepsilon_{xx}&=\frac{0.05305\,(1.628-6.344+9.266)}{1.575\times10^5}=1.53\times10^{-6}.
\end{align}
Therefore $E_{12}=-[2(1.628)(1.53)-(3.089)(4.05)]\times10^{-6}\ \text{eV}=+7.5$ $\mu$eV, a repulsion along this axis. Evaluating Eq.~(\ref{eq:recip}) with the lattice displacements gives 7.7 $\mu$eV. This compares the continuum dipole approximation with the lattice at first order; neither number includes the mutual change of the dipoles.

The numerical check also treats a defect of low symmetry, for which all six components of $P$ are compared with energy derivatives.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant: 3.0 angstrom
host spring constant: 1.50 eV/angstrom^2
extra stiffness of defect bonds: 1.50 eV/angstrom^2
bond preload x,y: 0.30 eV/angstrom
bond preload z: 0.60 eV/angstrom
shear modulus: 0.500 eV/angstrom^3 = 80.1 GPa
Poisson ratio: 0.25
sphere traction for unit force, nu=0.3: -1.000000
atoms in cell: 216
cell volume: 5832 angstrom^3
P_xx, relaxed defect forces, cell: 1.6278 eV
P_zz, relaxed defect forces, cell: 3.0954 eV
P_zz, from energy slope, cell: 3.0954 eV
P_xx, unrelaxed forces: 1.8000 eV
P_zz, unrelaxed forces: 3.6000 eV
P_xx, isolated defect: 1.6277 eV
P_zz, isolated defect: 3.0886 eV
applied strain eps_zz: 0.010
defect energy change at this strain: -29.823 meV
-P_zz eps_zz: -30.954 meV
polarizability alpha_zzzz: -22.615 eV
fixed-cell stress xx: -0.0447 GPa
fixed-cell stress zz: -0.0850 GPa
released cell strain xx, direct: 6.1399e-05
released cell strain xx, formula: 6.1320e-05
released cell strain zz, direct: 3.1209e-04
released cell strain zz, formula: 3.1296e-04
cell release energy, direct: -0.5830 meV
cell release energy, formula: -0.5842 meV
r = 18 angstrom along [212]: |u| lattice 4.1225e-04, dipole 4.6792e-04 angstrom
  relative vector error: 14.06 %
r = 36 angstrom along [212]: |u| lattice 1.1369e-04, dipole 1.1698e-04 angstrom
  relative vector error: 2.99 %
r = 54 angstrom along [212]: |u| lattice 5.1238e-05, dipole 5.1991e-05 angstrom
  relative vector error: 1.47 %
error at largest r with unrelaxed P: 18.05 %
two-defect separation along z: 54 angstrom
strain eps_xx at second defect: 1.5328e-06
strain eps_zz at second defect: -4.0500e-06
interaction energy, -P eps: 7.519 microeV
interaction energy, lattice forces: 7.673 microeV
\end{verbatim}
